# Kirkendall marker velocity and its sign from the vacancy flux

## Result and conditions

Atoms A and B share one crystal lattice and interdiffuse along $z$ by exchanging places with vacancies. Their atomic fractions are $x_A$ and $x_B$, with vacancies left out of the count, so that $x_A+x_B=1$. Inert markers are fixed to the lattice and move with it.

**Theorem.** Relative to the unreacted ends of the couple, a marker moves at

$$
v=(D_B-D_A)\frac{\partial x_B}{\partial z}=\frac{J_V}{c},
$$

where the gradient and the coefficients are taken at the marker, $c$ is the number of atoms per volume, and $J_V$ is the vacancy flux relative to the lattice. A positive flux or velocity points toward $+z$. Markers therefore move with the net vacancy flux, toward the side richer in the faster species.

The theorem holds under these conditions.

1. Composition varies along $z$ alone, and $c$ is uniform and constant.
2. Relative to the local lattice, each species obeys $J_i=-cD_i\,\partial x_i/\partial z$. This defines the intrinsic coefficients $D_A$ and $D_B$, which may depend on composition.
3. Sources and sinks keep the small vacancy fraction at its local equilibrium value. No pores form.
4. Lattice planes added or removed by these sources and sinks change the length along $z$, not the cross-section.
5. Diffusion has not reached the ends.

The coefficients $D_i$ are not tracer coefficients. They contain the effect of composition on the chemical driving force and any coupling of the two atomic fluxes through the vacancies.

## The flux relative to the lattice

**Lemma 1.** The vacancy flux relative to the lattice is

$$
J_V=c(D_B-D_A)\frac{\partial x_B}{\partial z}.
$$

*Proof.* Place an imaginary surface between two neighbouring lattice planes and let it move with them. An atom can cross it only by exchanging places with a vacancy, which then crosses the other way. Hence

$$
J_A+J_B+J_V=0 .
$$

Because $x_A=1-x_B$, the gradients satisfy $\partial x_A/\partial z=-\partial x_B/\partial z$. The atomic fluxes are therefore

$$
J_A=+cD_A\frac{\partial x_B}{\partial z},\qquad
J_B=-cD_B\frac{\partial x_B}{\partial z}.
$$

Their sum is $-c(D_B-D_A)\,\partial x_B/\partial z$, and $J_V$ is minus this sum. $\square$

Suppose that B is faster and that its fraction increases to the right. More B atoms then leave for the left than A atoms arrive from the left. The net atomic flux points left and the vacancy flux points right.

**Lemma 2.** In a mean-field exchange model with a uniform vacancy fraction $x_V$, counting vacancy jumps directly gives the same flux and sign.

*Proof.* Let neighbouring planes $k$ and $k+1$ be a distance $a$ apart, with $n_s$ sites per area. Let $p_{i,k}$ be the probability that a site in plane $k$ holds an atom of species $i$. An atom $i$ exchanges with a vacancy facing it in the next plane at rate $w_i$. Mean field means that joint occupation probabilities are replaced by products. The atomic flux is then

$$
J_i=n_sw_i\left(p_{i,k}x_V-p_{i,k+1}x_V\right)
\simeq-n_sw_ix_Va\frac{\partial p_i}{\partial z}.
$$

Since $p_i=(1-x_V)x_i$ and $c=n_s(1-x_V)/a$, this becomes

$$
J_i=-c\,a^2w_ix_V\frac{\partial x_i}{\partial z},
\qquad D_i=a^2w_ix_V .
$$

Now count the vacancies. One in plane $k$ jumps right by exchanging with an atom in plane $k+1$; one in plane $k+1$ jumps left by exchanging with an atom in plane $k$. Thus

$$
\begin{aligned}
J_V&=n_sx_V\sum_{i=A,B}w_i(p_{i,k+1}-p_{i,k})\\
&\simeq n_sx_V(1-x_V)a(w_B-w_A)\frac{\partial x_B}{\partial z}\\
&=c(D_B-D_A)\frac{\partial x_B}{\partial z}.
\end{aligned}
$$

$\square$

If $w_B>w_A$, vacancies drift toward the B-rich side because they find more fast exchange partners there. A numerical count used $a=1$, $w_A=1$, $w_B=2.5$, $x_V=0.01$ and $x_B=0.15[1+\tanh(z/10)]$. At the centre the slope is $0.015$ and $c=0.99$, so the formula gives

$$
0.99\,(2.5-1)(0.01)(0.015)=2.2275\times10^{-4}.
$$

The rate at which vacancies accumulated on the right, averaged over the first 0.2 time units, was $2.2229\times10^{-4}$, which is 0.2 % below the formula and has the predicted sign.

## From lattice flux to marker motion

**Lemma 3.** Relative to the ends, the total atomic flux vanishes at every $z$.

*Proof.* Take the left end at rest and call the fluxes in this frame $N_A$ and $N_B$. Vacancies can be created and destroyed, but atoms are conserved:

$$
\frac{\partial (cx_i)}{\partial t}=-\frac{\partial N_i}{\partial z}.
$$

Add the equations for A and B. Since $x_A+x_B=1$ and $c$ is constant,

$$
0=\frac{\partial c}{\partial t}=-\frac{\partial(N_A+N_B)}{\partial z}.
$$

The sum $N_A+N_B$ is therefore independent of $z$. It is zero at the left end, where there is no gradient and the lattice is at rest. It is therefore zero everywhere. At the right end the intrinsic fluxes also vanish, so zero total flux means that this end is at rest too. $\square$

**Proof of the theorem.** If the local lattice moves at $v$, it carries $cx_iv$ atoms of species $i$ per area and time. The flux relative to the ends is

$$
N_i=J_i+cx_iv .
$$

Sum over both species and use Lemma 3:

$$
0=N_A+N_B=J_A+J_B+cv .
$$

Hence $v=-(J_A+J_B)/c=J_V/c$. Lemma 1 turns this into the stated formula. A marker has no motion relative to the lattice, so $v$ is its velocity. $\square$

**Remark 1: where the planes go.** Consider the lattice between two markers at $z_1<z_2$. Its number of atoms per area grows at the rate

$$
(J_A+J_B)_{z_1}-(J_A+J_B)_{z_2}=J_V(z_2)-J_V(z_1).
$$

Division by $c$ gives the growth rate of its length, $v(z_2)-v(z_1)$. Where $J_V$ increases with $z$, vacancies must be created and lattice planes are added. Where it decreases, vacancies are destroyed and planes are removed. When B is faster and lies on the right, planes are added on the A-rich side and removed on the B-rich side. The markers between them move right.

**Remark 2: sign checks.** Exchanging the names A and B changes the sign of both $D_B-D_A$ and the gradient, so $v$ is unchanged. Exchanging the two coefficients while leaving the composition alone reverses $v$. If $D_A=D_B$, the species still mix, but markers stay at rest. If $D_A=0$, the whole marker velocity comes from the flux of B.

## Interdiffusion and the marker path

**Proposition.** Relative to the ends, composition evolves with

$$
\widetilde D=x_AD_B+x_BD_A .
$$

*Proof.* Insert the marker velocity into $N_B=J_B+cx_Bv$:

$$
\begin{aligned}
N_B&=-cD_B\frac{\partial x_B}{\partial z}
+cx_B(D_B-D_A)\frac{\partial x_B}{\partial z}\\
&=-c\left[(1-x_B)D_B+x_BD_A\right]\frac{\partial x_B}{\partial z}.
\end{aligned}
$$

The bracket is $\widetilde D$. $\square$

The interdiffusion coefficient measures mixing, whereas the marker velocity measures the difference between the two intrinsic coefficients. Measured at the same composition, and with the composition gradient at the marker known, they give two equations for $D_A$ and $D_B$.

Let the couple start with a sharp step at $z=0$, from $x_B=0$ on the left to $x_B=\Delta x$ on the right. Atom conservation gives

$$
\frac{\partial x_B}{\partial t}=\frac{\partial}{\partial z}
\left(\widetilde D\frac{\partial x_B}{\partial z}\right).
$$

Try $x_B=X(\eta)$ with $\eta=z/\sqrt t$. The time derivative is $-(\eta/2t)X'$, and each derivative in $z$ supplies $1/\sqrt t$. After multiplication by $t$,

$$
-\frac{\eta}{2}X'=(\widetilde DX')'.
$$

For a marker starting at the interface, try $z_K=K\sqrt t$. Its velocity is $K/(2\sqrt t)$, while the theorem gives $(D_B-D_A)X'(K)/\sqrt t$. Therefore

$$
K=2(D_B-D_A)X'(K),\qquad v=\frac{z_K}{2t}.
$$

With constant $D_A$ and $D_B$, as in the example below, this equation has one root. With composition-dependent coefficients, for instance when $D_B-D_A$ changes sign, it can have several roots, some unstable, and the markers can then end up on more than one plane.

If $\widetilde D$ is nearly constant, the step solution is

$$
X=\frac{\Delta x}{2}\left[1+\operatorname{erf}\left(\frac{\eta}{2\sqrt{\widetilde D}}\right)\right],
\quad
X'=\frac{\Delta x}{2\sqrt{\pi\widetilde D}}e^{-\eta^2/(4\widetilde D)}.
$$

For $K^2\ll4\widetilde D$ the exponential at the marker is close to one, so

$$
z_K\simeq(D_B-D_A)\Delta x\sqrt{\frac{t}{\pi\widetilde D}} .
$$

## Example: copper joined to alpha brass

Let A be copper and B zinc. Copper lies on the left and brass with zinc fraction $0.30$ on the right. The anneal lasts 10 days, or $8.64\times10^5$ s, at 1050 K. Rough typical coefficients are $D_{\rm Cu}=0.20$ and $D_{\rm Zn}=0.50\ \mu{\rm m}^2/{\rm s}$, first taken as constant.

The similarity equation, solved with the composition-dependent $\widetilde D$, gives a zinc fraction of $0.157$ at the marker and a gradient of $1.3516\times10^{-4}\ \mu{\rm m}^{-1}$. Thus

$$
v=(0.50-0.20)(1.3516\times10^{-4})
=4.05\times10^{-5}\ \mu{\rm m/s},
$$

which is $3.50\ \mu$m/day toward the brass. The same sign follows from the fluxes:

$$
\frac{J_{\rm Cu}}c=+2.34,\qquad
\frac{J_{\rm Zn}}c=-5.84,\qquad
\frac{J_V}c=+3.50\quad\mu{\rm m/day}.
$$

With a rough atom density of $85\ {\rm nm}^{-3}$, about 3.4 net vacancies cross each square nanometre per second.

The displacement is $2vt=2(3.50)(10)\simeq70\ \mu$m. The closed estimate uses $\widetilde D=0.85(0.50)+0.15(0.20)=0.455\ \mu{\rm m}^2/{\rm s}$:

$$
z_K\simeq(0.30)(0.30)
\sqrt{\frac{8.64\times10^5}{\pi(0.455)}}
=70.0\ \mu{\rm m}.
$$

An independent calculation counted atoms in cells bounded by lattice planes. It used the intrinsic flux laws and obtained the marker position from the volume of the cells, without using $v$ or $\widetilde D$. It gave $70.06\ \mu$m, against $70.07\ \mu$m from the similarity solution. At one quarter of the time it gave $35.03\ \mu$m, as the square-root law requires.

With the same composition step and time but interchanged coefficients, both calculations put the marker at $-95.8\ \mu$m. The sign reverses, but the distance also grows. At $x_B=0.15$ the new interdiffusion coefficient is $0.85(0.20)+0.15(0.50)=0.245\ \mu{\rm m}^2/{\rm s}$. Slower mixing keeps the gradient steeper, and the closed estimate varies as $1/\sqrt{\widetilde D}$.

## When vacancies cannot be created or destroyed

The theorem needs sources and sinks. Without them the number of lattice sites on each side of a marker is fixed. If an empty site takes up as much room as a filled one, the lattice cannot shift. If B is the faster species, as assumed in this section, vacancies instead accumulate on the B-rich side.

In the exchange model, let $R=w_Ap_A+w_Bp_B$. For a nonuniform vacancy fraction, the flux between planes is

$$
J_V=n_s(x_{V,k}R_{k+1}-x_{V,k+1}R_k)
\simeq n_sa\left(x_V\frac{\partial R}{\partial z}
-R\frac{\partial x_V}{\partial z}\right).
$$

The first term drives vacancies toward the B-rich side. The second opposes it once they have accumulated there. In the earlier numerical model, run without sinks to time 1000 in units of $1/w_A$, the central flux fell to 0.19 of the value given by Lemma 1 for the composition gradient at that time. The largest local vacancy excess was 11 %.

If the two terms cancel, $x_V'/x_V=R'/R$, with primes now denoting $\partial/\partial z$. For small $x_V$, $p_i\simeq x_i$ and $R'\simeq(w_B-w_A)x_B'$. The B flux becomes

$$
\begin{aligned}
J_B&\simeq-ca^2w_B(x_Vx_B'-x_Bx_V')\\
&=-ca^2w_Bx_V\left[1-\frac{x_B(w_B-w_A)}{R}\right]x_B'\\
&=-c\,\frac{D_AD_B}{x_AD_A+x_BD_B}\,x_B' .
\end{aligned}
$$

The last line uses $R-x_B(w_B-w_A)=w_A$ and the local $D_i=a^2w_ix_V$. The A flux is equal and opposite because $J_V=0$. Where B is dilute, $x_B\to0$, the coefficient is $D_B$. Otherwise a very slow species A limits mixing: if $D_A\to0$ at fixed $x_B>0$, the coefficient tends to zero. With efficient sinks, $\widetilde D$ instead tends to $x_AD_B$. These statements use the mean-field $D_B=a^2w_Bx_V$, which ignores correlation between successive vacancy jumps. On a real lattice $D_B$ is smaller, by the tracer correlation factor when the rates are equal. It falls much further when A is slow and B is too dilute to form connected paths, so a slow A then limits mixing even with sinks.

## Unequal atomic volumes

Let the partial volumes per atom, $V_A$ and $V_B$, be constant but unequal. Define the intrinsic coefficients by $J_i=-D_i\,\partial c_i/\partial z$, with $c_i$ the density of species $i$. Space filling requires $V_Ac_A+V_Bc_B=1$. The argument of Lemma 3, with each atom conservation equation multiplied by $V_i$, now gives $V_AN_A+V_BN_B=0$. Since $N_i=J_i+c_iv$,

$$
v=-(V_AJ_A+V_BJ_B)
=V_B(D_B-D_A)\frac{\partial c_B}{\partial z},
$$

where $V_A\,\partial c_A/\partial z=-V_B\,\partial c_B/\partial z$ was used. Write $V_m=x_AV_A+x_BV_B$ and $c_B=x_B/V_m$. Differentiation gives

$$
\frac{\partial c_B}{\partial z}
=\frac{V_m-x_B(V_B-V_A)}{V_m^2}\frac{\partial x_B}{\partial z}
=\frac{V_A}{V_m^2}\frac{\partial x_B}{\partial z}.
$$

The marker velocity is therefore

$$
v=\frac{V_AV_B}{V_m^2}(D_B-D_A)\frac{\partial x_B}{\partial z}.
$$

Equal volumes restore the theorem. Otherwise $v$ need not equal $J_V/c$, because the exchanged atoms also carry different volumes.

## The real couple

Markers in real copper–brass couples do move toward the brass, and the coefficients used here are rough values for zinc-rich alpha brass, not for nearly pure copper, where diffusion is slower. The example takes every length change to lie along $z$. If the added and removed planes changed all three dimensions equally, the displacement along $z$ would be only about a third as large. A real couple can also break three other idealizations.

- **Constant coefficients.** Zinc speeds up diffusion in alpha brass. If both coefficients vary as $e^{8(x_B-0.15)}$, a rough choice that makes them 11 times larger at the brass end than at the copper end, the displacement becomes $76\ \mu$m, 9 % above the constant-coefficient result. The sign of this change depends on the composition at which the quoted values are taken to hold. They belong to zinc-rich brass, and placing them at $x_B=0.225$ instead multiplies both coefficients by $e^{-0.6}$ and the displacement by $e^{-0.3}$, giving $56.5\ \mu$m, 19 % below the constant-coefficient result. The real variation is also steeper than a factor of 11, since zinc in nearly pure copper has a coefficient near $0.01\ \mu{\rm m}^2/{\rm s}$ at this temperature. The theorem itself still holds with local coefficients.
- **Equal volumes.** For a rough ratio $V_{\rm Zn}/V_{\rm Cu}=1.2$, the velocity factor is 1.13. The displacement becomes $80\ \mu$m, 14 % above the equal-volume result; the part beyond the factor comes from a slightly steeper gradient.
- **No pores.** Real brass couples can form them. Suppose a fraction $f$ of the net vacancies arriving to the right of the marker enters pores, and the pore volume lengthens the couple along $z$. The marker still leaves the copper end at $v$, but it approaches the brass end at $(1-f)v$. The two ends no longer provide the same frame.

Temperature matters as well. If both coefficients are multiplied by $s$, the similarity solution depends on $st$, so displacement grows as $\sqrt s$. For a rough common activation energy of 1.8 eV, an anneal 10 K hotter moves the marker about 10 % farther. By contrast, a rough vacancy formation energy of 1.2 eV gives an equilibrium vacancy fraction near $2\times10^{-6}$ from its Boltzmann factor, so leaving vacancies out of the composition is harmless here.

The computed values are collected in the numerical output.

## Calculated quantities

```
COPPER / ALPHA BRASS, rough typical inputs
temperature: 1050 K
anneal time: 10 days
zinc fraction, left and right: 0 and 0.30
D_Cu: 0.20 um^2/s
D_Zn: 0.50 um^2/s
atom density: 85 atoms/nm^3
MARKER AT THE END OF THE ANNEAL
interdiffusion coefficient at x_B=0.15: 0.455 um^2/s
zinc fraction at marker: 0.1568
zinc gradient at marker: 1.3516e-04 1/um
J_Cu/c: +2.336 um/day
J_Zn/c: -5.839 um/day
J_V/c = marker velocity: +3.503 um/day
same velocity: +0.0405 nm/s
vacancy flux: +3.45 vacancies/(nm^2 s)
velocity from atom counting: +3.503 um/day
K: 0.07538 um/s^0.5
displacement, similarity solution: +70.07 um
displacement, atom counting: +70.06 um
displacement, closed estimate: +69.97 um
displacement at quarter time: +35.03 um
largest composition difference: 2.0e-06
MOBILITIES INTERCHANGED
displacement, similarity solution: -95.82 um
displacement, atom counting: -95.81 um
EXCHANGE MODEL WITHOUT SINKS (spacing 1, A rate 1)
B exchange rate: 2.5; vacancy fraction: 0.01
initial vacancy flux, counted: +2.2229e-04
initial vacancy flux, formula: +2.2275e-04
late time: 1000
late flux / local formula: 0.192
largest vacancy excess: 10.7 %
largest vacancy deficit: 12.1 %
NEGLECTED EFFECTS, rough sizes
d ln D/dx_B: 8.0
D ratio across couple: 11.0
displacement with varying D, similarity: +76.28 um
displacement with varying D, counting: +76.27 um
partial volume ratio Zn/Cu: 1.20
velocity factor, formula: 1.1296
velocity factor, counting: 1.1297
displacement with unequal volumes: +79.88 um
activation energy: 1.8 eV
displacement change for +10 K: +9.8 %
vacancy formation energy: 1.2 eV
equilibrium vacancy fraction: 1.7e-06
dislocation density: 0.1 per um^2
dislocation core radius: 0.3 nm
relative vacancy excess, perfect sinks: 1.6e-06
```
